# Spontaneous emission of an in-plane dipole midway between parallel mirrors

## Problem

An excited two-level emitter sits midway between two perfect plane mirrors at $z=0$ and $z=L$. Its transition dipole, of magnitude $d$, is parallel to the mirrors. The gap is filled with a lossless medium of refractive index $n$, taken as independent of frequency.

(a) Find the spontaneous emission rate $\Gamma$ as a function of $L$, relative to the rate $\Gamma_0$ in the same medium without mirrors. What happens when $L$ passes half a wavelength in the medium?

(b) An InGaAs quantum well in GaAs emits at 980 nm. What does the result imply for its lifetime, and how much survives with metal mirrors and a room-temperature spectrum?

SI units are used, with $v=c/n$, $\varepsilon=n^2\varepsilon_0$, emission frequency $\omega$ and $k=\omega/v=2\pi n/\lambda$, where $\lambda$ is the vacuum wavelength. The natural variable is the spacing in half wavelengths,
$$x=\frac{kL}{\pi}=\frac{2nL}{\lambda}.$$

## First estimate: count the modes

The emission rate is proportional to the number of field modes per unit volume and frequency. Without mirrors, with two polarizations, this density is $\omega^2/(\pi^2v^3)$.

Between the mirrors, the wavevector normal to them is restricted to $q=m\pi/L$. Each integer $m\ge1$ gives a branch of waves that run freely in the plane. One polarization of one branch has the two-dimensional density $\omega/(2\pi v^2)$ per unit area, provided that $k>q$, that is, $x>m$. Two polarizations, divided by $L$, give $\omega/(\pi v^2L)$ per unit volume. Relative to the free density, each open branch contributes
$$\frac{\omega}{\pi v^2L}\,\frac{\pi^2v^3}{\omega^2}=\frac{\pi}{kL}=\frac1x .$$

The branch $m=0$ has its electric field along $z$ and does not couple to an in-plane dipole. With $\lfloor x\rfloor$ open branches, the estimate is therefore
$$\frac{\Gamma}{\Gamma_0}\sim\frac{\lfloor x\rfloor}{x}.$$

It predicts no emission for $x<1$, a jump to about 1 at $x=1$, and the free rate for wide gaps. It ignores where the dipole sits in the standing wave and how the field is oriented.

## Exact solution

**The modes.** Let $\boldsymbol\kappa$ be the in-plane wavevector, $\hat{\boldsymbol\kappa}$ its direction and $\hat{\mathbf s}=\hat{\mathbf z}\times\hat{\boldsymbol\kappa}$. For $m\ge1$ the mode functions are
$$\mathbf u_{\rm TE}=\sqrt2\,\sin(qz)\,\hat{\mathbf s}\,e^{i\boldsymbol\kappa\cdot\mathbf r},$$
$$\mathbf u_{\rm TM}=\sqrt2\left[\frac{q}{k'}\sin(qz)\,\hat{\boldsymbol\kappa}+\frac{i\kappa}{k'}\cos(qz)\,\hat{\mathbf z}\right]e^{i\boldsymbol\kappa\cdot\mathbf r},$$
with $k'^2=\kappa^2+q^2$ and mode frequency $\omega'=vk'$. Each component satisfies the wave equation, and the tangential components vanish at both mirrors. The TE mode has no divergence because $\hat{\mathbf s}\perp\boldsymbol\kappa$. For the TM mode, apart from the common exponential,
$$\nabla\cdot\mathbf u_{\rm TM}=\sqrt2\left[i\kappa\frac q{k'}\sin(qz)-\frac{i\kappa}{k'}q\sin(qz)\right]=0 .$$
Since $\sin^2$ and $\cos^2$ average to $1/2$ across the gap, the mean of $|\mathbf u|^2$ is 1 for TE and $(q^2+\kappa^2)/k'^2=1$ for TM.

**The golden rule.** In a volume $V$, the vacuum field amplitude of a mode is $\sqrt{\hbar\omega'/(2\varepsilon V)}\,\mathbf u$. With the dipole along $x$,
$$\Gamma=\frac{2\pi}{\hbar^2}\sum\frac{\hbar\omega' d^2}{2\varepsilon V}|u_x|^2\delta(\omega-\omega')=\frac{\pi\omega d^2}{\hbar\varepsilon V}\sum|u_x|^2\delta(\omega-\omega').$$

Without mirrors the modes are plane waves with $|\mathbf u|^2=1$. Averaged over directions and polarizations, $|u_x|^2=1/3$, so the sum is $V\omega^2/(3\pi^2v^3)$ and
$$\Gamma_0=\frac{\omega^3d^2}{3\pi\hbar\varepsilon v^3}.$$
Dividing the two rates gives
$$\frac{\Gamma}{\Gamma_0}=\frac{3\pi^2v^3}{\omega^2V}\sum|u_x|^2\delta(\omega-\omega').$$

**The sum over modes.** Let $\phi$ be the angle between $\boldsymbol\kappa$ and the dipole, and let $V=SL$, with $S$ the mirror area. The two polarizations together give
$$|u_x|^2=2\sin^2(qz)\left[\sin^2\phi+\frac{q^2}{k'^2}\cos^2\phi\right].$$
The sum over $\boldsymbol\kappa$ becomes $S/(2\pi)^2\int\kappa\,d\kappa\,d\phi$. From $\omega'^2=v^2(\kappa^2+q^2)$ at fixed $q$ follows $\kappa\,d\kappa=\omega'd\omega'/v^2$. The delta function then sets $\omega'=\omega$ and $k'=k$ if $k>q$, and gives zero otherwise. The angular integral of the bracket is $\pi(1+q^2/k^2)$. An open branch therefore contributes
$$\frac{S}{4\pi^2}\frac{\omega}{v^2}\,2\pi\sin^2(qz)\left(1+\frac{q^2}{k^2}\right)=\frac{S\omega}{2\pi v^2}\sin^2(qz)\left(1+\frac{q^2}{k^2}\right).$$
The prefactor is $\frac{3\pi^2v^3}{\omega^2SL}\frac{S\omega}{2\pi v^2}=\frac{3\pi}{2kL}=\frac{3}{2x}$, and $q/k=m/x$. At any height $z$,
$$\frac{\Gamma}{\Gamma_0}=\frac{3}{2x}\sum_{1\le m<x}\left(1+\frac{m^2}{x^2}\right)\sin^2\frac{m\pi z}{L}.$$
At $z=L/2$ the sine squared is 1 for odd $m$ and 0 for even $m$:
$$\boxed{\frac{\Gamma}{\Gamma_0}=\frac{3}{2x}\sum_{\substack{m\ \rm odd\\ m<x}}\left(1+\frac{m^2}{x^2}\right)}$$

**The half-wave step.** For $x<1$ the sum is empty and the rate is zero. For $1<x<3$ it has one term,
$$\frac{\Gamma}{\Gamma_0}=\frac{3}{2x}\left(1+\frac1{x^2}\right)\longrightarrow\frac32(1+1)=3\qquad(x\to1^+).$$
The rate jumps from zero to three times the free value. At each later odd $m$ it rises by $\frac{3}{2m}\cdot2=3/m$. Between steps every term falls with $x$. For wide gaps the odd integers are half of all integers, so the sum tends to $\frac12\int_0^x(1+m^2/x^2)\,dm=2x/3$, and the ratio tends to 1.

**The threshold itself.** The golden rule with a sharp frequency leaves $x=1$ undefined. Image dipoles supply a value. They lie at distances $jL$ on both sides, with sign $(-1)^j$, because a mirror reverses an in-plane dipole. Two equal parallel dipoles separated by $\xi/k$ along $z$ radiate extra power through interference. Each supplies half of it, which relative to the power of one dipole alone is
$$f(\xi)=\frac38\int_{-1}^{1}(1+\mu^2)\cos(\xi\mu)\,d\mu=\frac32\left[\frac{\sin\xi}{\xi}+\frac{\cos\xi}{\xi^2}-\frac{\sin\xi}{\xi^3}\right].$$
Here $\mu$ is the cosine of the emission angle from $z$, and $(1+\mu^2)/2$ is the dipole pattern averaged over azimuth. Hence $\Gamma/\Gamma_0=1+2\sum_{j\ge1}(-1)^jf(jkL)$. At $kL=\pi$ the sines vanish and $\cos(j\pi)=(-1)^j$, so
$$\frac{\Gamma}{\Gamma_0}=1+\frac{3}{\pi^2}\sum_{j\ge1}\frac1{j^2}=1+\frac{3}{\pi^2}\frac{\pi^2}{6}=\frac32,$$
the mean of the two limits. Evaluated numerically with a slowly vanishing weight, the image sum gives 0.000 at $x=0.998$, 1.500 at $x=1$ and 2.988 at $x=1.002$.

**A vertical dipole.** The zero depends on orientation. The $m=0$ mode is $\hat{\mathbf z}e^{i\boldsymbol\kappa\cdot\mathbf r}$ and has no cut-off. It contributes $S\omega/(2\pi v^2)$ to the mode sum, so a vertical dipole emits at $3/(2x)$ times the free rate for $x<1$. This tends to 1.5 just below the step.

## Comparison

The estimate places the first step correctly but gives it a height of 1. The missing factor lies in the coupling. At threshold the mode density equals the free one, since $1/x=1$. The waves run along the mirror normal, so both polarizations lie in the plane. The mean of $|u_x|^2$ is then $2\times\frac12=1$, where 2 comes from the antinode and $\frac12$ from the in-plane angle. The free value is $1/3$, and the ratio is 3.

| $x$ | estimate | exact |
|---|---|---|
| 1.5 | 0.67 | 1.44 |
| 2 | 1 (just above) | 0.94 |
| 2.5 | 0.80 | 0.70 |
| 3, below | 0.67 | 0.56 |
| 3, above | 1 | 1.56 |

The estimate also steps at even $x$, where the exact rate is continuous because the new branch has a node at the centre. Both approach 1 for wide gaps.

## The quantum well

The half-wave spacing is $980/(2\times3.5)=140$ nm. Take a free radiative lifetime of 1 ns and a nonradiative lifetime of 5 ns, both held fixed apart from the mirror factor. Without mirrors the total lifetime is $1/(1+0.2)=0.83$ ns, and a fraction $1/1.2=83\%$ of the decays create a photon. Just below the step the lifetime is 5 ns and no photons are created. Just above, it is $1/(3+0.2)=0.31$ ns, with a fraction $3/3.2=94\%$.

**Metal mirrors.** Light penetrates a metal, which moves the step. At cut-off the field is $\cos[k(z-L/2)]$ in the gap and decays in a lossless metal of permittivity $-|\varepsilon_M|$ (relative to vacuum) at the rate $2\pi\sqrt{|\varepsilon_M|}/\lambda$. Continuity of the field and its slope gives
$$\tan\frac{kL_c}{2}=\frac{\sqrt{|\varepsilon_M|}}{n},\qquad L_c=\frac{\lambda}{\pi n}\arctan\frac{\sqrt{40}}{3.5}=95\ \text{nm}$$
for a gold-like $|\varepsilon_M|=40$.

To include loss, resolve the dipole field into waves of in-plane wavevector $uk$ and normal component $wk$, $w=\sqrt{1-u^2}$. A wave returns to the centre after each reflection with a further factor $\rho e^{ikLw}$. Adding the direct wave and both series of reflections multiplies the direct field at the dipole by $1+2\sum_{j\ge1}(\rho e^{ikLw})^j=(1+\rho e^{ikLw})/(1-\rho e^{ikLw})$. The weights follow from the free dipole pattern used above: with $w=|\mu|$, the free power is shared as $\frac34(1+w^2)\,dw$, where 1 belongs to the TE waves (label $s$) and $w^2$ to the TM waves (label $p$). Since $w^2=1-u^2$, $dw$ becomes $u\,du/w$ in magnitude. The plane-wave expansion of the dipole field has the same weights, continued to $u>1$, for evanescent waves. The power is set by the real part of the summed field, so
$$\frac{\Gamma}{\Gamma_0}=\frac34\,{\rm Re}\int_0^\infty\frac{u\,du}{w}\left[\frac{1+\rho_se^{ikLw}}{1-\rho_se^{ikLw}}+w^2\frac{1+\rho_pe^{ikLw}}{1-\rho_pe^{ikLw}}\right].$$
With $\varepsilon_r=\varepsilon_M/n^2$ and $w_M=\sqrt{\varepsilon_r-u^2}$, the tangential-field reflection coefficients are $\rho_s=(w-w_M)/(w+w_M)$ and $\rho_p=(w_M/\varepsilon_r-w)/(w_M/\varepsilon_r+w)$; $w$ and $w_M$ have non-negative imaginary parts. Without reflections the integral is $\frac34\int_0^1(1+w^2)\,dw=1$, as it must be.

For $\varepsilon_M=-40+2.5i$ the total decay rate is 0.49 at 90 nm, 4.8 near 99 nm, the largest value between 60 and 200 nm, and 2.2 at 140 nm, in units of $\Gamma_0$. The value at 90 nm lies on the foot of the step and is sensitive to the permittivity: a real part of $-36$ or $-44$ moves it to 0.95 or 0.31, and the peak to 5.1 or 4.6. Thus 3 is the perfect-mirror limit and no upper bound for metal cavities. Behind thick lossy metal the energy finally becomes heat, so this faster decay is not by itself a brighter LED.

**Comparison with a real device.** The index, lifetimes and permittivity are rough typical values; real radiative lifetimes also vary with carrier density. The well is treated as a set of independent local dipoles. The assumption that fails most is the perfect mirror, which misplaces the step by about 45 nm. The sharp frequency is an idealization too. A 50 meV wide line, rough for room temperature, corresponds to $140\times0.050/1.265=5.5$ nm of spacing at constant index; the dispersion of GaAs near its band edge raises this by about a fifth. Averaging the perfect-mirror rate, at constant index, over a Gaussian line of that width gives 0.04 at 135 nm, 1.46 at 140 nm and 2.74 at 145 nm: a ramp instead of a jump. Dispersion widens the ramp and raises the value at 135 nm to about 0.1. With the lossy metal mirrors above, absorption has already smoothed the step. Averaging over the same line, at constant index and permittivity, then lowers the largest total decay rate from 4.8 to 4.7; with the dispersion of GaAs and of a Drude-like metal included, it falls to about 4.5.

Smaller effects can be estimated in the same way. A well 5 nm off centre has $3\cos^2(5\pi/140)=2.96$ just above the step. If 5% of the transition strength is vertical, the rate just below the perfect-mirror step is $0.05\times1.5=0.075$ instead of zero; between the metal mirrors at 90 nm the same share contributes more, about $0.05\times3.6=0.18$. Here 3.6 is the relative rate of a vertical dipole, which only the TM waves feed and whose field along $z$ is reflected with the opposite sign:
$$\frac32\,{\rm Re}\int_0^\infty\frac{u^3\,du}{w}\,\frac{1-\rho_pe^{ikLw}}{1+\rho_pe^{ikLw}}.$$ The golden rule itself needs a mode density that is constant across the natural linewidth. For the free radiative rate that width is 0.66 µeV, or $7\times10^{-5}$ nm of spacing, far inside the thermal ramp. The numerical output lists further spacings.

## Numbers as computed

```
Vacuum wavelength: 980 nm; gap index: 3.5
Photon energy: 1.2651 eV
Half-wave spacing in the medium: 140.0 nm
Perfect mirrors, central in-plane dipole, rate / free rate:
  spacing 100 nm: 0.0000
  spacing 160 nm: 2.3174
  spacing 210 nm: 1.4444
  spacing 280 nm: 0.9375
  spacing 350 nm: 0.6960
  spacing 500 nm: 1.1693
  limits at 140 nm: below 0.0000, above 3.0000
  limits at 420 nm: below 0.5556, above 1.5556
  limits at 700 nm: below 0.7200, above 1.3200
Image sum at x = 0.998: -0.0000
Image sum at x = 1 exactly: 1.4998
Image sum at x = 1.002: 2.9880
Image sum at x = 200: 1.0000
Free radiative lifetime: 1.0 ns; nonradiative: 5.0 ns
  no mirrors: lifetime 0.8333 ns, internal efficiency 83.3 %
  just below step: lifetime 5.0000 ns, internal efficiency 0.0 %
  just above step: lifetime 0.3125 ns, internal efficiency 93.7 %
Metal permittivity: -40 + 2.5i
First cut-off, lossless metal: 95.0 nm
Lossy metal mirrors, total decay rate / free rate:
  spacing 70 nm: 0.167
  spacing 80 nm: 0.208
  spacing 90 nm: 0.491
  spacing 100 nm: 4.761
  spacing 110 nm: 3.829
  spacing 140 nm: 2.158
  largest on 60-200 nm: 4.812 at 99 nm
Emission line width (FWHM): 50 meV
  same width as a spacing: 5.53 nm
  line-averaged rate at 130 nm: 0.000
  line-averaged rate at 135 nm: 0.041
  line-averaged rate at 140 nm: 1.462
  line-averaged rate at 145 nm: 2.740
  line-averaged rate at 150 nm: 2.622
Rate just above step, 5 nm off centre: 2.962
Rate just below step from 5 % vertical dipole: 0.075
Natural linewidth of free emitter: 0.658 ueV
  same width as a spacing: 7.3e-05 nm
```
